# Testing Breakdown Spots for Spatial Randomness with Simulated Patterns in the Electrode: a numerical check

```python
"""Monte Carlo test of spatial randomness for breakdown spots on an electrode.

Result under test: ranking a nearest-neighbour statistic of n observed spots
among m uniform patterns drawn in the same electrode gives an exact p-value.
The edge-free normal test is biased by c*P/(sqrt(A)*sqrt(1/pi-1/4)) of its own
standard errors for large n, where A = area, P = perimeter and
c = (1/2) int_0^1 [1/(pi-s(u)) - 1/pi] du, s(u) = arccos(u)-u*sqrt(1-u^2).
D = distance from a spot to its nearest neighbour. Lengths are in micrometres.
An electrode is (width, height, notch): a rectangle less a square corner.
All spot maps are synthetic. Device parameters are rough assumed values. The
voltage exponent and Weibull slope are typical of oxides a few nanometres thick
and may differ strongly for the 30 nm film used here; the log-rate estimates
scale with their product.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.stats import norm

rng = np.random.default_rng(20240)
ELL = (200.0, 200.0, 80.0)
STRIP = (800.0, 42.0, 0.0)
n_spots = 100


def area(shape):
    return shape[0] * shape[1] - shape[2] ** 2


def perimeter(shape):
    return 2 * (shape[0] + shape[1])


def inside(shape, x, y):
    w, h, c = shape
    in_box = (x >= 0) & (x <= w) & (y >= 0) & (y <= h)
    return in_box & ~((x > w - c) & (y > h - c))


def uniform(shape, size):
    """Uniform points in the electrode, by rejection from its bounding box."""
    x = rng.random(size) * shape[0]
    y = rng.random(size) * shape[1]
    bad = ~inside(shape, x, y)
    while bad.any():
        k = int(bad.sum())
        x[bad] = rng.random(k) * shape[0]
        y[bad] = rng.random(k) * shape[1]
        bad = ~inside(shape, x, y)
    return x, y


def nearest(x, y, period=None):
    """Nearest-neighbour distances; each row of x, y is one pattern."""
    n = x.shape[1]
    out = np.empty_like(x)
    step = max(1, 200000 // n ** 2)
    diag = np.arange(n)
    for s in range(0, len(x), step):
        dx = x[s:s + step, :, None] - x[s:s + step, None, :]
        dy = y[s:s + step, :, None] - y[s:s + step, None, :]
        if period is not None:
            dx -= period * np.round(dx / period)
            dy -= period * np.round(dy / period)
        d2 = dx * dx + dy * dy
        d2[:, diag, diag] = np.inf
        out[s:s + step] = np.sqrt(d2.min(axis=1))
    return out


def two_sided_p(observed, simulated):
    """Two-sided rank p-value; the last axis of simulated runs over patterns."""
    low = 1 + (simulated <= observed[..., None]).sum(-1)
    high = 1 + (simulated >= observed[..., None]).sum(-1)
    return np.minimum(1, 2 * np.minimum(low, high) / (simulated.shape[-1] + 1))


def ordered_p(ordered, include_observed=True):
    """Rank p-value of the rms shift of ordered distances (pattern 0 observed)."""
    first = 0 if include_observed else 1
    centre = ordered[..., first:, :].mean(-2, keepdims=True)
    rms = np.sqrt(((ordered - centre) ** 2).mean(-1))
    return (1 + (rms[..., 1:] >= rms[..., :1]).sum(-1)) / rms.shape[-1]


def naive_z(mean_distance, shape, n):
    a = area(shape)
    error = np.sqrt(1 / np.pi - 0.25) * np.sqrt(a) / n
    return (mean_distance - 0.5 * np.sqrt(a / n)) / error


def unit_gauss(k):
    t, w = np.polynomial.legendre.leggauss(k)
    return (t + 1) / 2, w / 2


# ---- Nearest-neighbour law with edges, integrated numerically --------------
A, P = area(ELL), perimeter(ELL)
width, height, notch = ELL
arm = width - notch
g28, w28 = unit_gauss(28)
line = np.concatenate([arm * g28, arm + notch * g28])
line_w = np.concatenate([arm * w28, notch * w28])
qx, qy = [v.ravel() for v in np.meshgrid(line, line)]
qw = np.outer(line_w, line_w).ravel()
keep = inside(ELL, qx, qy)
qx, qy, qw = qx[keep], qy[keep], qw[keep]
assert abs(qw.sum() / A - 1) < 1e-10
chord_t, chord_w = unit_gauss(24)


def disc_in_rectangle(r, x1, x2, y1, y2):
    """Area common to a rectangle and the disc of radius r at each node."""
    t1 = np.arcsin(np.clip((x1 - qx) / r, -1, 1))
    t2 = np.arcsin(np.clip((x2 - qx) / r, -1, 1))
    half = r * np.cos(t1[:, None] + (t2 - t1)[:, None] * chord_t)
    top = np.minimum(y2, qy[:, None] + half)
    bottom = np.maximum(y1, qy[:, None] - half)
    return (np.clip(top - bottom, 0, None) * half) @ chord_w * (t2 - t1)


def exact_mean(n):
    radius_max = 6.5 * np.sqrt(A / n)
    total = 0.0
    for t, w in zip(*unit_gauss(48)):
        r = radius_max * t
        covered = disc_in_rectangle(r, 0, width, 0, height)
        covered = covered - disc_in_rectangle(r, arm, width, arm, height)
        survive = np.clip(1 - covered / A, 0, 1) ** (n - 1)
        total += radius_max * w * (qw @ survive) / A
    return total


def segment(u):
    return np.arccos(u) - u * np.sqrt(1 - u * u)


edge_c = 0.5 * quad(lambda u: 1 / (np.pi - segment(u)) - 1 / np.pi, 0, 1)[0]
means = {n: exact_mean(n) for n in (50, 100, 400)}
edge_eff = {n: (v - 0.5 * np.sqrt(A / n)) * n / P for n, v in means.items()}
edge_extrapolated = 2 * edge_eff[400] - edge_eff[100]
# The extrapolation removes the 1/sqrt(n) term; a 1/n term remains.
assert abs(edge_extrapolated / edge_c - 1) < 0.04
bias_unit = edge_c / np.sqrt(1 / np.pi - 0.25)
bias_limit = bias_unit * P / np.sqrt(A)

# ---- Reference patterns in the electrode -----------------------------------
m_ref = 4999
ref_x, ref_y = uniform(ELL, (m_ref, n_spots))
ref_d = nearest(ref_x, ref_y)
points = np.column_stack([ref_x[0], ref_y[0]])
assert np.allclose(ref_d[0], cKDTree(points).query(points, k=2)[0][:, 1])
ref_mean = ref_d.mean(1)
ref_sd = ref_mean.std(ddof=1)
assert abs(ref_mean.mean() - means[100]) < 4 * ref_sd / np.sqrt(m_ref) + 0.002
ref_z = naive_z(ref_mean, ELL, n_spots)
z_cut = norm.ppf(0.975)
naive_size = np.mean(abs(ref_z) > z_cut)
exact_bias = naive_z(means[100], ELL, n_spots)
z_sd = ref_z.std(ddof=1)
normal_size = (norm.cdf((-z_cut - exact_bias) / z_sd)
               + norm.sf((z_cut - exact_bias) / z_sd))
assert abs(naive_size - normal_size) < 0.02

# Controls of equal area: no edge at all, and a much longer edge.
side = np.sqrt(A)
tx, ty = rng.random((2, 2000, n_spots)) * side
torus_z = naive_z(nearest(tx, ty, side).mean(1), (side, side, 0.0), n_spots)
strip_z = naive_z(nearest(*uniform(STRIP, (2000, n_spots))).mean(1),
                  STRIP, n_spots)
strip_limit = bias_unit * perimeter(STRIP) / np.sqrt(area(STRIP))
assert abs(torus_z.mean()) < 0.12
assert abs(strip_z.mean() / strip_limit - 1) < 0.2
torus_size = np.mean(abs(torus_z) > z_cut)
strip_size = np.mean(abs(strip_z) > z_cut)

# ---- Size of the rank tests on independent groups --------------------------
groups, m_small, n_small = 8000, 19, 20
gd = nearest(*uniform(ELL, (groups * (m_small + 1), n_small)))
gd = np.sort(gd.reshape(groups, m_small + 1, n_small), axis=-1)
gm = gd.mean(-1)
size_mean = np.mean(two_sided_p(gm[:, 0], gm[:, 1:]) <= 0.10 + 1e-9)
size_ordered = np.mean(ordered_p(gd) <= 0.05 + 1e-9)
size_excluded = np.mean(ordered_p(gd, False) <= 0.05 + 1e-9)
assert abs(size_mean - 0.10) < 4 * np.sqrt(0.10 * 0.90 / groups)
assert abs(size_ordered - 0.05) < 4 * np.sqrt(0.05 * 0.95 / groups)
assert size_excluded > size_ordered

# ---- Alternatives: spots near earlier spots, and a minimum spacing ---------
near_probability, near_sigma, spot_size = 0.20, 4.0, 3.0


def clustered(count):
    """A daughter spot that would fall off the electrode stays uniform."""
    x, y = uniform(ELL, (count, n_spots))
    rows = np.arange(count)
    for k in range(1, n_spots):
        parent = rng.integers(0, k, count)
        cx = x[rows, parent] + near_sigma * rng.standard_normal(count)
        cy = y[rows, parent] + near_sigma * rng.standard_normal(count)
        use = (rng.random(count) < near_probability) & inside(ELL, cx, cy)
        x[use, k], y[use, k] = cx[use], cy[use]
    return x, y


def spaced(count):
    """Sequential placement; a spot closer than spot_size is drawn again."""
    x, y = uniform(ELL, (count, n_spots))
    for k in range(1, n_spots):
        todo = np.arange(count)
        while todo.size:
            d2 = ((x[todo, :k] - x[todo, k, None]) ** 2
                  + (y[todo, :k] - y[todo, k, None]) ** 2)
            todo = todo[(d2 < spot_size ** 2).any(1)]
            if todo.size:
                x[todo, k], y[todo, k] = uniform(ELL, todo.size)
    return x, y


n_maps = 400
spaced_all = nearest(*spaced(n_maps + 999))
maps = {"uniform": nearest(*uniform(ELL, (n_maps, n_spots))),
        "clustered": nearest(*clustered(n_maps)),
        "spaced": spaced_all[:n_maps]}
ref_sorted = np.sort(ref_d, axis=1)
rates, examples = {}, {}
for name, d in maps.items():
    d_sorted = np.sort(d, axis=1)
    p_mean = two_sided_p(d.mean(1), ref_mean[:999])
    p_order = np.array([ordered_p(np.vstack([row, ref_sorted[:999]]))
                        for row in d_sorted])
    z = naive_z(d.mean(1), ELL, n_spots)
    rates[name] = (np.mean(p_mean <= 0.05), np.mean(p_order <= 0.05),
                   np.mean(abs(z) > z_cut))
    examples[name] = (d[0].mean(), two_sided_p(d[:1].mean(1), ref_mean)[0],
                      ordered_p(np.vstack([d_sorted[0], ref_sorted])), z[0])
assert rates["clustered"][0] > rates["clustered"][2]
spaced_shift = spaced_all.mean() - means[100]
spaced_p = two_sided_p(maps["spaced"].mean(1), spaced_all[n_maps:].mean(1))
spaced_fixed = np.mean(spaced_p <= 0.05)


# ---- Smooth gradient of the breakdown rate ---------------------------------
def gradient_shift(g):
    """Leading-order change of mean D for a rate varying as exp(g*x/width)."""
    rate = np.exp(g * qx / width)
    ratio = (qw @ np.sqrt(rate)) / np.sqrt((qw @ rate) * A)
    return 0.5 * np.sqrt(A / n_spots) * (ratio - 1)


g_test, grad_maps = 2.0, 2000
px, py = uniform(ELL, 800000)
accept = rng.random(px.size) < np.exp(g_test * (px / width - 1))
needed = grad_maps * n_spots
assert accept.sum() >= needed
grad_mean = nearest(px[accept][:needed].reshape(grad_maps, n_spots),
                    py[accept][:needed].reshape(grad_maps, n_spots)).mean(1)
grad_shift = grad_mean.mean() - means[100]
assert abs(grad_shift - gradient_shift(g_test)) < 0.08
grad_power = np.mean(two_sided_p(grad_mean, ref_mean[:999]) <= 0.05)
g_one_sd = brentq(lambda g: gradient_shift(g) + ref_sd, 0.1, 8.0)

# ---- Size of neglected effects, with rough device values -------------------
film_nm, field_MV_cm = 30.0, 5.0
voltage = field_MV_cm * film_nm * 0.1
voltage_exponent, weibull_slope = 40.0, 1.5
rate_exponent = voltage_exponent * weibull_slope
wafer_change, wafer_length = 0.01, 50000.0
g_thickness = rate_exponent * wafer_change * width / wafer_length
spot_current, sheet_ohm = 1e-3, 1.0
g_voltage = rate_exponent * n_spots * spot_current * sheet_ohm / voltage
edge_field = 1.05
edge_fraction = P * film_nm * 1e-3 * edge_field ** rate_exponent / A
vx = np.array([0, width, width, arm, arm, 0, 0])
vy = np.array([0, 0, arm, arm, height, height, 0])
arc = np.concatenate([[0], np.cumsum(np.hypot(np.diff(vx), np.diff(vy)))])
sx, sy = ref_x[:2000], ref_y[:2000]
s = rng.random(sx.shape) * P
on_edge = rng.random(sx.shape) < edge_fraction
edge_d = nearest(np.where(on_edge, np.interp(s, arc, vx), sx),
                 np.where(on_edge, np.interp(s, arc, vy), sy))
edge_shift = edge_d.mean() - ref_d[:2000].mean()
position_error = 0.3
jitter_d = nearest(sx + position_error * rng.standard_normal(sx.shape),
                   sy + position_error * rng.standard_normal(sy.shape))
jitter_shift = jitter_d.mean() - ref_d[:2000].mean()

# ---- Output ----------------------------------------------------------------
print(f"L electrode: A = {A:.0f} um2, P = {P:.0f} um, spots = {n_spots}")
print(f"edge-free mean D = {0.5 * np.sqrt(A / n_spots):.3f} um")
print(f"edge coefficient c = {edge_c:.5f}")
print(f"c extrapolated from finite-n law = {edge_extrapolated:.5f}")
print(f"leading edge term c*P/n = {edge_c * P / n_spots:.3f} um")
print(f"mean D with edges: quadrature = {means[100]:.3f} um")
print(f"mean D with edges: {m_ref} simulations = {ref_mean.mean():.3f} um")
print(f"pattern-to-pattern sd of mean D = {ref_sd:.3f} um")
for n in means:
    print(f"edge-free z bias at n = {n}: {naive_z(means[n], ELL, n):.3f}")
print(f"edge-free z bias, large-n limit = {bias_limit:.3f}")
print(f"sd of edge-free z: L = {z_sd:.3f}, periodic = {torus_z.std():.3f}")
print(f"false rejection at 5%, edge-free test, L = {naive_size:.3f}")
print(f"  same from normal law, exact mean and sample sd = {normal_size:.3f}")
print(f"periodic square: z bias = {torus_z.mean():.3f}, "
      f"false rejection = {torus_size:.3f}")
print(f"strip {STRIP[0]:.0f} x {STRIP[1]:.0f} um: z bias = "
      f"{strip_z.mean():.3f}, limit = {strip_limit:.3f}")
print(f"strip: false rejection = {strip_size:.3f}")
print(f"size check: {groups} groups, m = {m_small}, n = {n_small}")
print(f"mean-D rank test, nominal 0.10: {size_mean:.4f}")
print(f"ordered-D rank test, nominal 0.05: {size_ordered:.4f}")
print(f"  observed left out of average: {size_excluded:.4f}")
print(f"clustered maps: probability = {near_probability:.2f}, "
      f"sigma = {near_sigma:.1f} um")
for name in ("uniform", "clustered"):
    e = examples[name]
    print(f"{name} example: mean D = {e[0]:.3f} um, edge-free z = {e[3]:.2f}")
    print(f"  p(mean D) = {e[1]:.4f}, p(ordered D) = {e[2]:.4f}")
print(f"rejection rates at 5% over {n_maps} maps, m = 999:")
for name, r in rates.items():
    print(f"  {name}: mean D {r[0]:.3f}, ordered D {r[1]:.3f}, "
          f"edge-free {r[2]:.3f}")
print(f"minimum spacing {spot_size:.1f} um: "
      f"mean D shift = {spaced_shift:.3f} um")
print(f"  rejection with spacing in the null = {spaced_fixed:.3f}")
print(f"rate gradient exp({g_test:.0f}x/width): shift = {grad_shift:.3f} um")
print(f"  square-root law = {gradient_shift(g_test):.3f} um, "
      f"rejection = {grad_power:.3f}")
print(f"log-rate span for a one-sd shift, square-root law = {g_one_sd:.2f}")
print(f"film = {film_nm:.0f} nm, field = {field_MV_cm:.0f} MV/cm, "
      f"voltage = {voltage:.0f} V")
print(f"voltage exponent = {voltage_exponent:.0f}, "
      f"Weibull slope = {weibull_slope:.1f}")
print(f"thickness change = {100 * wafer_change:.0f}% over "
      f"{wafer_length / 1000:.0f} mm: log-rate span = {g_thickness:.4f}")
print(f"spot current = {1000 * spot_current:.0f} mA, "
      f"sheet resistance = {sheet_ohm:.0f} ohm")
print(f"  log-rate span = {g_voltage:.2f}, "
      f"shift = {gradient_shift(g_voltage):.4f} um")
print(f"edge field +{100 * (edge_field - 1):.0f}% in a {film_nm:.0f} nm band: "
      f"{n_spots * edge_fraction:.2f} edge spots")
print(f"  mean D shift = {edge_shift:.3f} um")
print(f"position error {position_error:.1f} um per axis: "
      f"shift = {jitter_shift:.4f} um")
print("checks complete")
```

Output:

```
L electrode: A = 33600 um2, P = 800 um, spots = 100
edge-free mean D = 9.165 um
edge coefficient c = 0.05137
c extrapolated from finite-n law = 0.05136
leading edge term c*P/n = 0.411 um
mean D with edges: quadrature = 9.608 um
mean D with edges: 4999 simulations = 9.613 um
pattern-to-pattern sd of mean D = 0.523 um
edge-free z bias at n = 50: 0.952
edge-free z bias at n = 100: 0.925
edge-free z bias at n = 400: 0.891
edge-free z bias, large-n limit = 0.858
sd of edge-free z: L = 1.092, periodic = 1.030
false rejection at 5%, edge-free test, L = 0.181
  same from normal law, exact mean and sample sd = 0.176
periodic square: z bias = 0.045, false rejection = 0.060
strip 800 x 42 um: z bias = 1.884, limit = 1.806
strip: false rejection = 0.470
size check: 8000 groups, m = 19, n = 20
mean-D rank test, nominal 0.10: 0.0993
ordered-D rank test, nominal 0.05: 0.0491
  observed left out of average: 0.0673
clustered maps: probability = 0.20, sigma = 4.0 um
uniform example: mean D = 8.267 um, edge-free z = -1.87
  p(mean D) = 0.0112, p(ordered D) = 0.0146
clustered example: mean D = 8.367 um, edge-free z = -1.67
  p(mean D) = 0.0180, p(ordered D) = 0.0798
rejection rates at 5% over 400 maps, m = 999:
  uniform: mean D 0.060, ordered D 0.085, edge-free 0.207
  clustered: mean D 0.693, ordered D 0.647, edge-free 0.407
  spaced: mean D 0.168, ordered D 0.100, edge-free 0.505
minimum spacing 3.0 um: mean D shift = 0.519 um
  rejection with spacing in the null = 0.050
rate gradient exp(2x/width): shift = -0.363 um
  square-root law = -0.352 um, rejection = 0.140
log-rate span for a one-sd shift, square-root law = 2.46
film = 30 nm, field = 5 MV/cm, voltage = 15 V
voltage exponent = 40, Weibull slope = 1.5
thickness change = 1% over 50 mm: log-rate span = 0.0024
spot current = 1 mA, sheet resistance = 1 ohm
  log-rate span = 0.40, shift = -0.0142 um
edge field +5% in a 30 nm band: 1.33 edge spots
  mean D shift = 0.060 um
position error 0.3 um per axis: shift = 0.0026 um
checks complete
```
